\section*{Residual oxide step with a pressure-threshold slurry}

Below a threshold pressure the slurry removes no oxide, so a step can stop shrinking while its height is still finite. I derive the height at which it stops, the load window in which this happens, and the time course towards it. The film is borophosphosilicate glass (BPSG) over a periodic array.

\subsection*{Premises and conventions}

I take a surface with two levels. The raised level covers an area fraction $d$, with $0<d<1$, and the low level covers $1-d$. The step height $h\ge 0$ is the raised level minus the low level. My premises are these.

\begin{enumerate}
\item The side walls are vertical, so $d$ stays constant during polishing. Both levels are BPSG throughout; the polish does not reach the array beneath.
\item The mean pressure $P>0$ over the array is fixed. With $P_{\rm up}$ and $P_{\rm down}$ the local pressures on the two levels, force balance reads
\begin{equation}
d\,P_{\rm up}+(1-d)\,P_{\rm down}=P .
\label{balance}
\end{equation}
\item While the pad touches both levels, it responds linearly to the step, with a constant stiffness $k>0$ (pressure per length):
\begin{equation}
P_{\rm up}-P_{\rm down}=k\,h .
\label{pad}
\end{equation}
\item The pad cannot pull on the film. If (\ref{balance}) and (\ref{pad}) would give a negative $P_{\rm down}$, the low level is out of contact and $P_{\rm down}=0$.
\item A level under local pressure $p$ loses thickness at the rate
\begin{equation}
r(p)=K_pV\,\max(p-P_{\rm th},\,0),
\label{law}
\end{equation}
where $V$ is the sliding speed, $P_{\rm th}>0$ the threshold, and $K_p$ the thickness removed per sliding distance and per unit of pressure above the threshold. $K_p$, $V$ and $P_{\rm th}$ are constant and the same on both levels.
\end{enumerate}

Since the step is the difference of the two levels, it obeys
\begin{equation}
\frac{dh}{dt}=-r(P_{\rm up})+r(P_{\rm down}).
\label{stepode}
\end{equation}

\subsection*{How the load is shared}

I put $P_{\rm down}=P_{\rm up}-kh$ from (\ref{pad}) into (\ref{balance}). This gives $P_{\rm up}-(1-d)kh=P$, hence
\begin{equation}
P_{\rm up}=P+(1-d)\,k\,h,\qquad P_{\rm down}=P-d\,k\,h .
\label{share}
\end{equation}
The low level is loaded as long as $P_{\rm down}>0$, that is, for $h$ below the contact height
\begin{equation}
h_c=\frac{P}{d\,k}.
\label{hc}
\end{equation}
For $h\ge h_c$ the raised level carries the whole load, and (\ref{balance}) with $P_{\rm down}=0$ gives
\begin{equation}
P_{\rm up}=\frac{P}{d}.
\label{nocontact}
\end{equation}
At $h=h_c$ the first expression in (\ref{share}) gives $P+(1-d)P/d=P/d$, so the two descriptions join continuously.

\subsection*{Where the step stops}

Now let $P<P_{\rm th}$. In contact, (\ref{share}) gives $P_{\rm down}\le P<P_{\rm th}$; out of contact, $P_{\rm down}=0<P_{\rm th}$. By (\ref{law}) the low level therefore loses nothing at any step height. The step can shrink through removal of the raised level alone, and that removal ends when $P_{\rm up}$ has fallen to $P_{\rm th}$. With (\ref{share}) the condition $P_{\rm up}=P_{\rm th}$ is
\begin{equation}
P+(1-d)\,k\,h_*=P_{\rm th}
\quad\Longrightarrow\quad
h_*=\frac{P_{\rm th}-P}{k\,(1-d)} .
\label{hstar}
\end{equation}

I used the contact form of $P_{\rm up}$, so I have to check that the low level is loaded at $h_*$. Inserting (\ref{hstar}) into (\ref{share}),
\begin{equation}
P_{\rm down}(h_*)=P-\frac{d\,(P_{\rm th}-P)}{1-d}=\frac{P-d\,P_{\rm th}}{1-d}.
\label{pdownstar}
\end{equation}
This is positive if $P>d\,P_{\rm th}$. The result (\ref{hstar}) thus belongs to the load window
\begin{equation}
d\,P_{\rm th}<P<P_{\rm th}.
\label{window}
\end{equation}
It also needs a starting step $h_0>h_*$. If $h_0\le h_*$, then $P_{\rm up}\le P_{\rm th}$ from the outset, neither level polishes, and the step stays at $h_0$.

Inside the window the residual step is bounded. From $P>d\,P_{\rm th}$ follows $P_{\rm th}-P<(1-d)P_{\rm th}$, and (\ref{hstar}) gives
\begin{equation}
h_*<\frac{P_{\rm th}}{k}.
\label{bound}
\end{equation}
At fixed $P$ the residual step depends on density through
\begin{equation}
\frac{\partial h_*}{\partial d}=\frac{P_{\rm th}-P}{k\,(1-d)^2}>0,
\label{density}
\end{equation}
so of two arrays that both satisfy (\ref{window}) and both start above their own $h_*$, the denser one keeps the higher step.

\subsection*{Time course with both levels in contact}

I stay in the window (\ref{window}) and first take $h_*<h_0\le h_c$. The low level does not polish, so (\ref{stepode}) contains the raised level's rate alone:
\begin{equation}
\frac{dh}{dt}=-K_pV\left[P+(1-d)kh-P_{\rm th}\right].
\end{equation}
By (\ref{hstar}), $P-P_{\rm th}=-(1-d)k\,h_*$. The bracket is therefore $(1-d)k(h-h_*)$, and
\begin{equation}
\frac{d}{dt}(h-h_*)=-\lambda\,(h-h_*),\qquad \lambda=K_pV\,k\,(1-d).
\label{lambda}
\end{equation}
The solution is
\begin{equation}
h(t)=h_*+(h_0-h_*)\,e^{-\lambda t}.
\label{expo}
\end{equation}
What decays at the rate $\lambda$ is the excess over $h_*$, not the step itself. The step approaches $h_*$ from above and does not reach it in finite time. Because $h$ falls monotonically, $P_{\rm down}=P-dkh$ rises monotonically, and the low level stays in contact once it has come into contact.

\subsection*{Start from a tall step}

If $h_0>h_c$, the pad first rides on the raised level. With (\ref{nocontact}) the step shrinks at the constant rate
\begin{equation}
-\frac{dh}{dt}=K_pV\left(\frac{P}{d}-P_{\rm th}\right),
\label{linear}
\end{equation}
which is positive by (\ref{window}). Contact with the low level begins at
\begin{equation}
t_c=\frac{h_0-h_c}{K_pV\,(P/d-P_{\rm th})}.
\label{tc}
\end{equation}
From then on (\ref{lambda}) holds with the starting value $h_c$:
\begin{equation}
h(t)=h_*+(h_c-h_*)\,e^{-\lambda(t-t_c)},\qquad t\ge t_c .
\label{second}
\end{equation}
The starting excess follows from (\ref{hc}) and (\ref{hstar}):
\begin{equation}
h_c-h_*=\frac{(1-d)P-d(P_{\rm th}-P)}{k\,d\,(1-d)}=\frac{P-d\,P_{\rm th}}{k\,d\,(1-d)}>0 .
\label{excess}
\end{equation}
Multiplying by $\lambda$ gives $K_pV(P/d-P_{\rm th})$, the rate in (\ref{linear}), so the removal rate is continuous at $t_c$.

To come within a chosen excess $\delta$ of the residual step, with $0<\delta<h_c-h_*$, I set $h=h_*+\delta$ in (\ref{second}) and solve for the time:
\begin{equation}
t_\delta=t_c+\frac{1}{\lambda}\ln\frac{h_c-h_*}{\delta}.
\label{tdelta}
\end{equation}
The low level loses nothing, so the thickness taken from the raised level equals the loss of step height, $h_0-h(t)$. It stays below $h_0-h_*$. A raised film thicker than $h_0-h_*$ therefore satisfies the premise that the polish does not reach the array.

\subsection*{Loads outside the window}

\textbf{Low load, $P\le d\,P_{\rm th}$.} From (\ref{share}) and (\ref{nocontact}), $P_{\rm up}\le P/d$ at every step height, and here $P/d\le P_{\rm th}$. Neither level polishes, and the step stays at $h_0$.

\textbf{High load, $P\ge P_{\rm th}$.} Out of contact, the rate in (\ref{linear}) is at least $K_pV\,P(1-d)/d>0$, so contact is reached in finite time. In contact there are two cases. If the low level does not polish, the step shrinks at
\begin{equation}
K_pV(P_{\rm up}-P_{\rm th})\ge K_pV(P_{\rm up}-P)=K_pV(1-d)kh=\lambda h .
\end{equation}
If both levels polish, the threshold cancels in (\ref{stepode}) and the step shrinks at $K_pV\,kh$, which exceeds $\lambda h$ for $h>0$. In both cases $-dh/dt\ge\lambda h$, so $h$ tends to zero, provided the film is thick enough for the premises to hold throughout. A finite residual step below the starting height thus requires the window (\ref{window}).

\subsection*{Illustration: BPSG over a half-density array}

I take a model BPSG film with $d=1/2$, a starting step $h_0$ of 800 nm and a film thickness of 1000 nm on top of the array lines. The mean pressure is 15 kPa and the sliding speed 1 m/s. For slurry and pad I use assumed parameters: a threshold $P_{\rm th}$ of 20 kPa, a stiffness $k$ of 0.1 kPa/nm, and a coefficient $K_p$ of 0.2 nm per metre of sliding and per kPa above the threshold. The results are therefore those of the model.

The window (\ref{window}) runs from 10 kPa to 20 kPa and contains the applied pressure. Equation (\ref{hstar}) gives the residual step
\begin{equation}
h_*=100\ {\rm nm},
\end{equation}
and (\ref{hc}) gives a contact height $h_c$ of 300 nm. The starting step is taller than $h_c$, so polishing begins with the pad on the raised level alone.

In this first stage the step shrinks at 2 nm/s, and contact with the low level begins after 250 s. The excess then decays with the time constant $1/\lambda$ of 100 s. For $\delta$ equal to 10 nm, (\ref{tdelta}) gives a total time of 550 s, at which the step is 110 nm.

In the limit of long polishing the raised level carries 20 kPa, which is the threshold, and the low level carries 10 kPa. Weighted with the two equal area fractions, these pressures return the applied mean of 15 kPa. The raised level has then lost 700 nm, less than the film thickness above the lines, and 300 nm of BPSG remains there. Further polishing at this load leaves the step at 100 nm.